# Balanced Block-Tridiagonal Ordering of Multiterminal Device Graphs by Windowed Bisection: test program

```python
# Result under test: a device graph can be put into block-tridiagonal form by
# breadth-first windows plus recursive bisection, for any choice of the unforced
# vertices; a descent then lowers C = sum of cubed block sizes.
# Symbols: levels[v] = block number of vertex v (1..N); left/right = terminal
# vertices fixed in the first/last block; D = graph distance left-right;
# lo, hi = smallest and largest level allowed for each vertex;
# A = E - H - Sigma (hartree); T[a,b] = transmission from terminal b to a.
import itertools
from collections import deque, Counter
import numpy as np


def distances(adj, sources, inside=None):
    dist = {v: 0 for v in sources}
    queue = deque(sources)
    while queue:
        u = queue.popleft()
        for w in adj[u]:
            if w not in dist and (inside is None or w in inside):
                dist[w] = dist[u] + 1
                queue.append(w)
    return dist


def separation(adj, left, right):
    dl = distances(adj, left)
    return min(dl[r] for r in right)


def windows(adj, left, right, N):
    dl, dr = distances(adj, left), distances(adj, right)
    lo = [max(1, N - dr[v]) for v in range(len(adj))]
    hi = [min(N, 1 + dl[v]) for v in range(len(adj))]
    return lo, hi


def apply_cut(adj, piece, m, lower, lo, hi):
    """Put 'lower' at levels <= m, the rest of piece above; tighten windows."""
    inside, chosen = set(piece), set(lower)
    upper = [v for v in piece if v not in chosen]
    for v, d in distances(adj, lower, inside).items():
        hi[v] = min(hi[v], m + d)
    for v, d in distances(adj, upper, inside).items():
        lo[v] = max(lo[v], m + 1 - d)
    return upper


def bisection(adj, left, right, N):
    lo, hi = windows(adj, left, right, N)
    dl, dr = distances(adj, left), distances(adj, right)
    rank = {v: i for i, v in enumerate(dl)}
    levels = [0] * len(adj)
    stack = [(1, N, list(range(len(adj))))]
    while stack:
        a, b, piece = stack.pop()
        if a == b:
            for v in piece:
                levels[v] = a
            continue
        m = (a + b) // 2
        lower = [v for v in piece if hi[v] <= m]
        free = [v for v in piece if lo[v] <= m < hi[v]]
        free.sort(key=lambda v: (dl[v] / (dl[v] + dr[v]), rank[v]))
        target = round(len(piece) * (m - a + 1) / (b - a + 1))
        lower += free[:max(0, target - len(lower))]
        upper = apply_cut(adj, piece, m, lower, lo, hi)
        stack += [(a, m, lower), (m + 1, b, upper)]
    return levels


def cost(levels):
    return sum(c**3 for c in Counter(levels).values())


def descend(adj, start, left, right, N, cap=40):
    """Shift a vertex, with all neighbours it drags along, while C falls."""
    lo, hi = windows(adj, left, right, N)
    levels = list(start)
    size = Counter(levels)
    improved = True
    while improved:
        improved = False
        for v in range(len(adj)):
            for s in (1, -1):
                if levels[v] == (hi[v] if s > 0 else lo[v]):
                    continue
                moved, chain = {v}, [v]
                for u in chain:
                    for w in adj[u]:
                        if w not in moved and s * (levels[u] - levels[w]) == 1:
                            moved.add(w)
                            chain.append(w)
                    if len(chain) > cap:
                        break
                if len(chain) > cap:
                    continue
                change = Counter()
                for u in chain:
                    change[levels[u]] -= 1
                    change[levels[u] + s] += 1
                delta = sum((size[k] + c)**3 - size[k]**3
                            for k, c in change.items())
                if delta < 0:
                    for u in chain:
                        levels[u] += s
                    for k, c in change.items():
                        size[k] += c
                    improved = True
                    break
    return levels


def best_leveling(adj, left, right, best=float("inf")):
    """Scan the number of levels; stop when the convexity bound excludes more."""
    result = None
    for N in range(separation(adj, left, right) + 1, 1, -1):
        if len(adj)**3 / N**2 >= best:
            break
        levels = descend(adj, bisection(adj, left, right, N), left, right, N)
        if cost(levels) < best:
            best, result = cost(levels), levels
    return best, result


def is_valid(adj, levels, left, right):
    N = max(levels)
    return (all(abs(levels[u] - levels[w]) <= 1
                for u in range(len(adj)) for w in adj[u])
            and all(levels[v] == 1 for v in left)
            and all(levels[v] == N for v in right)
            and set(levels) == set(range(1, N + 1)))


def every_leveling(adj, left, right, N):
    """All valid level functions, straight from the definition."""
    n = len(adj)
    free = [v for v in range(n) if v not in left and v not in right]
    grid = np.indices((N,) * len(free), dtype=np.int8).reshape(len(free), -1)
    table = np.empty((n, grid.shape[1]), dtype=np.int8)
    table[left], table[right], table[free] = 1, N, grid + 1
    good = np.ones(grid.shape[1], dtype=bool)
    for u in range(n):
        for w in adj[u]:
            if u < w:
                good &= np.abs(table[u] - table[w]) <= 1
    return table[:, good]


def every_bisection(adj, pieces, lo, hi, found):
    """Follow all possible choices of free vertices through all cuts."""
    pieces = [p for p in pieces if p[0] < p[1]]
    if not pieces:
        assert lo == hi
        found.append(tuple(lo))
        return
    a, b, piece = pieces[0]
    m = (a + b) // 2
    forced = [v for v in piece if hi[v] <= m]
    free = [v for v in piece if lo[v] <= m < hi[v]]
    for picks in itertools.product((0, 1), repeat=len(free)):
        lower = forced + [v for v, p in zip(free, picks) if p]
        new_lo, new_hi = list(lo), list(hi)
        upper = apply_cut(adj, piece, m, lower, new_lo, new_hi)
        every_bisection(adj, pieces[1:] + [(a, m, lower), (m + 1, b, upper)],
                        new_lo, new_hi, found)


def exhaustive_minimum(adj, left, right):
    minima = {}
    for N in range(2, separation(adj, left, right) + 2):
        table = every_leveling(adj, left, right, N)
        total = sum((table == k).sum(axis=0).astype(int)**3
                    for k in range(1, N + 1))
        minima[N] = int(total.min())
        assert minima[N] >= len(adj)**3 / N**2 - 1e-9
    return minima


# ---------- small graphs: exhaustive tests ----------
rng = np.random.default_rng(5)
graphs, optimal, worst, fewer, n_checked = 30, 0, 1.0, 0, 0
for trial in range(graphs):
    n = 9
    edges = {(int(rng.integers(max(0, i - 4), i)), i) for i in range(1, n)}
    for _ in range(4):
        i = int(rng.integers(1, n))
        edges.add((int(rng.integers(max(0, i - 4), i)), i))
    adj = [[] for _ in range(n)]
    for u, w in edges:
        adj[u].append(w)
        adj[w].append(u)
    left, right = [0], [n - 1]
    D = separation(adj, left, right)
    assert every_leveling(adj, left, right, D + 2).shape[1] == 0
    if trial < 10:
        for N in range(2, D + 2):
            found = []
            lo, hi = windows(adj, left, right, N)
            every_bisection(adj, [(1, N, list(range(n)))], lo, hi, found)
            direct = {tuple(int(x) for x in col)
                      for col in every_leveling(adj, left, right, N).T}
            assert len(found) == len(set(found)) and set(found) == direct
            n_checked += len(found)
    if D == 0:
        continue
    minima = exhaustive_minimum(adj, left, right)
    exact = min(minima.values())
    value, levels = best_leveling(adj, left, right)
    assert is_valid(adj, levels, left, right) and value >= exact
    optimal += value == exact
    worst = max(worst, value / exact)
    fewer += minima[D + 1] > exact
print("Small random graphs:", graphs, "with 9 vertices each")
print("Level functions matched, bisection vs enumeration:", n_checked)
print("Graphs where heuristic equals exhaustive minimum:", optimal)
print(f"Worst ratio heuristic/minimum: {worst:.4f}")
print("Graphs where fewer than D+1 levels are cheaper:", fewer)

star = [list(range(1, 9))] + [[0, 9] for _ in range(8)] + [list(range(1, 9))]
star_minima = exhaustive_minimum(star, [0], [9])
assert star_minima[2] < star_minima[3]
assert best_leveling(star, [0], [9])[0] == star_minima[2]
print("Eight-path graph, minimum C with 3 levels:", star_minima[3])
print("Eight-path graph, minimum C with 2 levels:", star_minima[2])

for p in range(1, 12):
    for q in range(0, 12):
        assert ((p - 1)**3 + (q + 1)**3 - p**3 - q**3
                == 3 * (p + q) * (q - p + 1))

# ---------- ring device with four terminals ----------
r_in, r_out, vacancy, half_angle = 6.5, 13.5, 0.05, 10.0
angles = [0.0, 40.0, 180.0, 220.0]
sites = [(x, y) for x in range(-14, 15) for y in range(-14, 15)
         if r_in <= np.hypot(x, y) <= r_out and rng.random() > vacancy]


def lattice_graph(points):
    index = {p: i for i, p in enumerate(points)}
    return [[index[q] for q in ((x+1, y), (x-1, y), (x, y+1), (x, y-1))
             if q in index] for x, y in points]


raw = lattice_graph(sites)
component = max((distances(raw, [v]) for v in range(0, len(raw), 20)), key=len)
kept = [sites[v] for v in component]
sites = [kept[i] for i in rng.permutation(len(kept))]
adj = lattice_graph(sites)
n = len(sites)
terminals = []
for angle in angles:
    terminals.append([i for i, (x, y) in enumerate(sites)
                      if np.hypot(x, y) > r_out - 1.3 and
                      abs((np.degrees(np.arctan2(y, x)) - angle + 180) % 360
                          - 180) <= half_angle])
assert all(terminals)
print(f"Ring radii: {r_in} and {r_out} lattice spacings; "
      f"vacancy probability {vacancy}")
print("Orbitals n:", n, " bonds:", sum(map(len, adj)) // 2)
print("Contact angles (degrees):", angles, " half width:", half_angle)
print("Orbitals per contact:", [len(t) for t in terminals])

# dense self-energies couple all orbitals of a contact: add these edges
graph = [set(a) for a in adj]
for contact in terminals:
    for u in contact:
        graph[u] |= set(contact) - {u}
graph = [sorted(a) for a in graph]

groupings = []
for r in range(4):
    for others in itertools.combinations((1, 2, 3), r):
        left_ids = (0,) + others
        right_ids = tuple(i for i in range(4) if i not in left_ids)
        left = [v for i in left_ids for v in terminals[i]]
        right = [v for i in right_ids for v in terminals[i]]
        if not right_ids:
            dist = distances(graph, left)
            right = [max(dist, key=dist.get)]
        groupings.append((separation(graph, left, right), left_ids, right_ids,
                          left, right))
groupings.sort(key=lambda g: -g[0])
best, winner = float("inf"), None
print("Terminal groupings (contacts numbered 1-4):")
for D, left_ids, right_ids, left, right in groupings:
    bound = n**3 / (D + 1)**2
    excluded = bound >= best
    value, levels = best_leveling(graph, left, right, best)
    if levels is not None:
        best, winner = value, (D, left_ids, right_ids, left, right, levels)
    state = ("excluded by bound" if excluded else
             f"new best C={value}" if levels is not None else "no improvement")
    print(" ", [i + 1 for i in left_ids], "|", [i + 1 for i in right_ids],
          f"max levels {D + 1}, bound {bound:.0f}, {state}")

D, left_ids, right_ids, left, right, levels = winner
N = max(levels)
assert is_valid(graph, levels, left, right)
size = Counter(levels)
lo, hi = windows(graph, left, right, N)
for v in range(n):          # no single permitted move can lower C any more
    for s in (1, -1):
        new = levels[v] + s
        if lo[v] <= new <= hi[v] and all(abs(new - levels[w]) <= 1
                                         for w in graph[v]):
            assert size[levels[v]] <= size[new] + 1
bfs_levels = windows(graph, left, right, D + 1)[1]
assert is_valid(graph, bfs_levels, left, right)
start_levels = bisection(graph, left, right, N)
assert is_valid(graph, start_levels, left, right)
assert n**3 / N**2 <= best <= cost(start_levels) and best < cost(bfs_levels)
print("Chosen number of levels N:", N, " maximum D+1:", D + 1)
print("C, one dense block:", n**3)
print("C, breadth-first levels only:", cost(bfs_levels),
      " largest block:", max(Counter(bfs_levels).values()))
print("C, after bisection:", cost(start_levels),
      " largest block:", max(Counter(start_levels).values()))
print("C, after descent:", best, " largest block:", max(size.values()))
print(f"Lower bound n^3/N^2 at chosen N: {n**3 / N**2:.0f}, "
      f"ratio C/bound: {best * N**2 / n**3:.4f}")
print("Block sizes:", " ".join(str(size[k]) for k in range(1, N + 1)))

# ---------- Green functions and transmissions ----------
hopping, flux, gamma, energy = 0.05, 0.1, 0.1, -0.06
position = {p: i for i, p in enumerate(sites)}
H = np.zeros((n, n), complex)
for (x, y), i in position.items():
    for q, phase in (((x + 1, y), np.exp(-1j * flux * y)), ((x, y + 1), 1.0)):
        if q in position:
            j = position[q]
            H[j, i] = -hopping * phase
            H[i, j] = np.conj(H[j, i])
widths = [gamma * (np.eye(len(t)) + np.ones((len(t), len(t))) / len(t))
          for t in terminals]
A = energy * np.eye(n) - H
for contact, width in zip(terminals, widths):
    A[np.ix_(contact, contact)] += 0.5j * width


def corner_green(A, levels, left, right):
    """One forward sweep; G between terminal orbitals, and multiplications."""
    lev = np.array(levels)
    rows, cols = np.nonzero(A)
    assert np.abs(lev[rows] - lev[cols]).max() <= 1
    blocks = [np.flatnonzero(lev == k) for k in range(1, lev.max() + 1)]
    g = np.linalg.inv(A[np.ix_(blocks[0], blocks[0])])
    at = np.searchsorted(blocks[0], left)
    row, col, corner = g[at, :], g[:, at], g[np.ix_(at, at)]
    c, pivot, carried = len(left), len(blocks[0])**3, 0
    for old, new in zip(blocks, blocks[1:]):
        up, down = A[np.ix_(old, new)], A[np.ix_(new, old)]
        g = np.linalg.inv(A[np.ix_(new, new)] - down @ g @ up)
        row_up, down_col = row @ up, down @ col
        row, col = -row_up @ g, -g @ down_col
        corner = corner - row @ down_col
        p, m = len(old), len(new)
        pivot += m**3 + m * p * p + m * m * p
        carried += 2 * c * p * m + 2 * c * m * m + c * c * m
    at = np.searchsorted(blocks[-1], np.array(right, dtype=int))
    G = np.block([[corner, row[:, at]], [col[at, :], g[np.ix_(at, at)]]])
    return G, pivot, carried


def transmissions(G, order):
    place = {v: i for i, v in enumerate(order)}
    T = np.zeros((4, 4))
    for a in range(4):
        for b in range(4):
            Gab = G[np.ix_([place[v] for v in terminals[a]],
                           [place[v] for v in terminals[b]])]
            T[a, b] = np.trace(widths[a] @ Gab @ widths[b] @ Gab.conj().T).real
    return T


T_full = transmissions(np.linalg.inv(A), list(range(n)))
G, pivot, carried = corner_green(A, levels, left, right)
T = transmissions(G, left + right)
error = np.abs(T - T_full).max()
assert error < 1e-9 and pivot <= 3 * best
off = T - np.diag(np.diag(T))
assert np.allclose(off.sum(axis=0), off.sum(axis=1), atol=1e-9)
assert np.abs(T - T.T).max() > 1e-6      # flux makes the test non-symmetric

# all four contacts in the first block, a farthest vertex in the last
radial = next(g for g in groupings if not g[2])
radial_levels = bisection(graph, radial[3], radial[4], radial[0] + 1)
G_radial = corner_green(A, radial_levels, radial[3], [])[0]
error_radial = np.abs(transmissions(G_radial, radial[3]) - T_full).max()
assert error_radial < 1e-9

print(f"Hopping {hopping}, energy {energy}, contact width {gamma} hartree; "
      f"flux phase {flux} rad per cell")
print("Transmissions T[a,b] (dimensionless, a != b):")
for a in range(4):
    print("  a =", a + 1, " ".join("   --   " if a == b else f"{T[a, b]:8.5f}"
                                   for b in range(4)))
print(f"Largest deviation from full inversion: {error:.1e}")
print(f"Same, all contacts in first block: {error_radial:.1e}")
print("Pivot multiplications:", pivot, f" ratio to C: {pivot / best:.4f}")
print("Multiplications for carried terminal rows/columns:", carried)
print(f"n^3 / all sweep multiplications: {n**3 / (pivot + carried):.2f}")

# ---------- two terminals on the same ring ----------
pair_graph = [set(a) for a in adj]
for contact in (terminals[0], terminals[2]):
    for u in contact:
        pair_graph[u] |= set(contact) - {u}
pair_graph = [sorted(a) for a in pair_graph]
D2 = separation(pair_graph, terminals[0], terminals[2])
C2, levels2 = best_leveling(pair_graph, terminals[0], terminals[2])
assert is_valid(pair_graph, levels2, terminals[0], terminals[2])
bfs2 = cost(windows(pair_graph, terminals[0], terminals[2], D2 + 1)[1])
print("Two terminals (contacts 1 and 3): N =", max(levels2),
      " maximum D+1 =", D2 + 1)
print("Two terminals, C breadth-first:", bfs2, " C after descent:", C2)
print(f"Two terminals, ratio C/bound: {C2 * max(levels2)**2 / n**3:.4f}")
print("success")
```

Output:

```
Small random graphs: 30 with 9 vertices each
Level functions matched, bisection vs enumeration: 3494
Graphs where heuristic equals exhaustive minimum: 29
Worst ratio heuristic/minimum: 1.2353
Graphs where fewer than D+1 levels are cheaper: 0
Eight-path graph, minimum C with 3 levels: 514
Eight-path graph, minimum C with 2 levels: 250
Ring radii: 6.5 and 13.5 lattice spacings; vacancy probability 0.05
Orbitals n: 414  bonds: 708
Contact angles (degrees): [0.0, 40.0, 180.0, 220.0]  half width: 10.0
Orbitals per contact: [5, 4, 5, 6]
Terminal groupings (contacts numbered 1-4):
  [1, 2] | [3, 4] max levels 29, bound 84373, new best C=85230
  [1, 2, 3, 4] | [] max levels 20, bound 177395, excluded by bound
  [1] | [2, 3, 4] max levels 8, bound 1108718, excluded by bound
  [1, 3] | [2, 4] max levels 8, bound 1108718, excluded by bound
  [1, 4] | [2, 3] max levels 8, bound 1108718, excluded by bound
  [1, 2, 3] | [4] max levels 8, bound 1108718, excluded by bound
  [1, 2, 4] | [3] max levels 8, bound 1108718, excluded by bound
  [1, 3, 4] | [2] max levels 8, bound 1108718, excluded by bound
Chosen number of levels N: 29  maximum D+1: 29
C, one dense block: 70957944
C, breadth-first levels only: 297678  largest block: 62
C, after bisection: 86184  largest block: 18
C, after descent: 85230  largest block: 16
Lower bound n^3/N^2 at chosen N: 84373, ratio C/bound: 1.0102
Block sizes: 14 14 14 15 14 14 14 14 14 14 14 13 13 13 14 14 14 14 14 13 14 15 16 16 15 16 15 15 15
Hopping 0.05, energy -0.06, contact width 0.1 hartree; flux phase 0.1 rad per cell
Transmissions T[a,b] (dimensionless, a != b):
  a = 1    --     0.96504  0.64645  0.35327
  a = 2  0.60189    --     0.46509  0.34155
  a = 3  0.70246  0.25403    --     0.99032
  a = 4  0.66041  0.18947  0.83526    --   
Largest deviation from full inversion: 8.0e-15
Same, all contacts in first block: 6.2e-15
Pivot multiplications: 249252  ratio to C: 2.9245
Multiplications for carried terminal rows/columns: 238464
n^3 / all sweep multiplications: 145.49
Two terminals (contacts 1 and 3): N = 37  maximum D+1 = 37
Two terminals, C breadth-first: 70734  C after descent: 56538
Two terminals, ratio C/bound: 1.0908
success
```
